# Optical mass of degenerate electrons in an isotropic nonparabolic band: verification in Python

```python
"""Drude optical mass of degenerate electrons in a nonparabolic band.

Result under test, for E(1+aE) = hbar^2 k^2/(2m) filled up to kF:
    m_opt = m*sqrt(1 + 2*a*hbar^2*kF^2/m)
E: energy from the band bottom; a: nonparabolicity; m: band-bottom mass;
n = kF^3/(3 pi^2): density. m_opt is defined by the current per momentum
shift of the occupied states. Working units: eV, nm, electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
HC = const.h * const.c / const.e * 1e9                  # eV nm
X, W = np.polynomial.legendre.leggauss(24)


def energy(gamma, a, b=0.0):
    """Solve E + a E^2 + b E^3 = gamma by Newton iteration."""
    e = np.zeros_like(gamma)
    for _ in range(30):
        e = e - (e + a*e**2 + b*e**3 - gamma) / (1 + 2*a*e + 3*b*e**2)
    return e


def mean_slope(shift, kf, m_perp, m_z, a, b=0.0):
    """Mean dE/dkz of a Fermi volume displaced by shift along z."""
    md = (m_perp**2 * m_z)**(1/3)
    q = np.atleast_1d(shift)[:, None, None]
    r, c = ((X + 1) / 2)[:, None], X[None, :]
    weight = 3 * r**2 * (W / 2)[:, None] * (W / 2)[None, :]
    kz = np.sqrt(m_z / md) * kf * r * c + q
    kp2 = m_perp / md * kf**2 * r**2 * (1 - c**2)
    h = 1e-4 * kf

    def band(z):
        return energy(H2M * (kp2 / m_perp + z**2 / m_z), a, b)

    slope = (band(kz + h) - band(kz - h)) / (2 * h)
    return np.sum(weight * slope, axis=(1, 2))


def current_mass(kf, m_perp, m_z, a, b=0.0):
    q = 1e-3 * kf
    return 2 * H2M * q / mean_slope(q, kf, m_perp, m_z, a, b)[0]


def fermi_k(n_cm3):
    return (3 * np.pi**2 * n_cm3 * 1e-21)**(1/3)


def optical_mass(kf, m, a):
    return m * np.sqrt(1 + 4 * a * H2M * kf**2 / m)


def close(x, y, tol):
    assert abs(x / y - 1) < tol, (x, y, tol)


# Example parameters: round values, doped transparent-oxide regime
m, a, n = 0.20, 0.4, 5e20
eps_inf, mobility, temp, thick = 4.0, 40.0, 300.0, 200.0
kf = fermi_k(n)
gf = H2M * kf**2 / m
s = np.sqrt(1 + 4 * a * gf)
ef = 2 * gf / (1 + s)
mopt = optical_mass(kf, m, a)

# State counting in a periodic box of unit side
radius = 40.3
i = np.arange(-41, 42)
r2 = i[:, None, None]**2 + i[None, :, None]**2 + i[None, None, :]**2
close(2 * np.count_nonzero(r2 <= radius**2),
      (2 * np.pi * radius)**3 / (3 * np.pi**2), 5e-3)

# Energy, velocity and longitudinal curvature from the implicit band
h = 1e-3
e3 = energy(H2M * np.array([kf - h, kf, kf + h])**2 / m, a)
slope_f = (e3[2] - e3[0]) / (2 * h)
close(e3[1], ef, 1e-10)
close(slope_f, 2 * H2M * kf / (m * s), 1e-5)
m_long = 2 * H2M * h**2 / (e3[2] - 2 * e3[1] + e3[0])
close(m_long, m * s**3, 1e-4)
close(2 * H2M * kf / slope_f, m * s, 1e-5)
m_surface = 3 / (1 / (m * s**3) + 2 / (m * s))
assert abs(m_surface / current_mass(kf, m, m, a) - 1) > 0.05

# Main result against the current of a displaced Fermi sphere
for a_test in (-0.1, 0.0, 0.4, 2.0):
    for n_test in (1e20, 5e20):
        k_test = fermi_k(n_test)
        close(current_mass(k_test, m, m, a_test),
              optical_mass(k_test, m, a_test), 1e-5)

# Recover both band parameters from current masses at two densities
k1, k2 = fermi_k(1e20), fermi_k(1e21)
m1, m2 = current_mass(k1, m, m, a), current_mass(k2, m, m, a)
line = (m2**2 - m1**2) / (k2**2 - k1**2)
m_rec = np.sqrt(m1**2 - line * k1**2)
a_rec = line / (4 * H2M * m_rec)
close(m_rec, m, 1e-4)
close(a_rec, a, 1e-4)

# Collision-history average against the Drude law; time unit is tau
x_t, w_t = np.polynomial.legendre.leggauss(200)
age, w_age = 20 * (x_t + 1), 20 * w_t
omega_tau, amp = 2.0, 1e-3 * kf
for t in (0.0, 0.6):
    disp = -amp / omega_tau * (np.sin(omega_tau * t)
                               - np.sin(omega_tau * (t - age)))
    direct = np.sum(w_age * np.exp(-age)
                    * mean_slope(disp, kf, m, m, a))
    phase = np.exp(-1j * omega_tau * t) / (1 - 1j * omega_tau)
    close(direct, -2 * H2M / mopt * amp * phase.real, 1e-4)

# Optical mass from the Laplacian of E over occupied states
x_k, w_k = np.polynomial.legendre.leggauss(600)


def laplacian(k):
    ep, e0, em = (energy(H2M * (k + d)**2 / m, a) for d in (h, 0, -h))
    return (ep - 2*e0 + em) / h**2 + (ep - em) / (h * k)


k_cold, w_cold = kf * (x_k + 1) / 2, kf * w_k / 2
inverse = np.sum(w_cold * k_cold**2 * laplacian(k_cold)) / kf**3
close(2 * H2M / inverse, mopt, 1e-5)
kt = const.k * temp / const.e
k_hot, w_hot = kf * (x_k + 1), kf * w_k
e_hot = energy(H2M * k_hot**2 / m, a)


def density_excess(mu):
    return 3*np.sum(w_hot*k_hot**2*expit((mu - e_hot)/kt))/kf**3 - 1


mu = brentq(density_excess, ef - 0.2, ef + 0.2, xtol=1e-13)
occ = expit((mu - e_hot) / kt)
m_hot = 2 * H2M * kf**3 / np.sum(w_hot*k_hot**2*occ*laplacian(k_hot))
thermal = m_hot / mopt - 1
thermal_formula = np.pi**2/6 * kt**2 * (5*a/gf - 12*a**2/s**2)
close(thermal, thermal_formula, 0.03)

# Plasma energy in Gaussian units, checked against SI conversion
e_esu = const.e * const.c * 10
wp = np.sqrt(4*np.pi*n*e_esu**2 / (mopt * const.m_e * 1e3))
wp_si = np.sqrt(n*1e6*const.e**2 / (const.epsilon_0*mopt*const.m_e))
close(wp, wp_si, 1e-7)
ep = const.hbar * wp / const.e
edge = ep / np.sqrt(eps_inf)
edge_bottom = edge * np.sqrt(mopt / m)
tau = mobility * 1e-4 * mopt * const.m_e / const.e
damp = const.hbar / tau / const.e


def real_eps(x):
    return (eps_inf - ep**2 / (x * (x + 1j * damp))).real


edge_damped = brentq(real_eps, 0.1, 2.0)
close(edge_damped, np.sqrt(edge**2 - damp**2), 1e-9)

# Cubic band term, general formula m_opt = m * gamma'(E_F)
b = -0.2 * a**2
ef_b = energy(np.array([gf]), a, b)[0]
m_cubic = m * (1 + 2*a*ef_b + 3*b*ef_b**2)
close(current_mass(kf, m, m, a, b), m_cubic, 1e-5)

# Ellipsoidal band, z mass larger by ten percent, same mean mass
ratio = 1.10
m_perp, m_z = m * ratio**(-1/3), m * ratio**(2/3)
close(current_mass(kf, m_perp, m_z, a), m_z * s, 1e-5)
aniso_edge = np.sqrt(m / m_z) - 1

# Background dispersion from one interband oscillator
osc = 8.0


def dispersive(x):
    return 1 + (eps_inf - 1) / (1 - (x / osc)**2) - ep**2 / x**2


edge_disp = brentq(dispersive, 0.1, 2.0)

# Strong optical field: peak displacement at the undamped edge
field = 1.0                                # MV/cm
q_field = field * 0.1 / edge               # nm^-1
field_loss = (mean_slope(q_field, kf, m, m, a)[0]
              / (2 * H2M * q_field / mopt) - 1)

# Transport lengths and interaction indicators
v_f = const.hbar * kf * 1e9 / (mopt * const.m_e)
mfp = v_f * tau * 1e9
a0 = const.physical_constants['Bohr radius'][0] * 1e9
ry = const.physical_constants[
    'Rydberg constant times hc in eV'][0]
rs = (3/(4*np.pi*n*1e-21))**(1/3) * mopt / (eps_inf * a0)
eps_static, phonon = 9.0, 0.06
alpha = (1/eps_inf - 1/eps_static) * np.sqrt(ry * m / phonon)


def polaron_energy(k):
    """Second-order energy / alpha; hbar = 2m = phonon frequency = 1."""
    def integrand(q):
        return np.sum(W / (1 + q*q - 2*k*q*X))
    return -quad(integrand, 0, np.inf, epsabs=1e-11)[0] / np.pi


bend = (polaron_energy(0.05) - polaron_energy(0.0)) / 0.05**2
close(bend, -1/6, 5e-3)
polaron_rise = 1 / (1 - alpha / 6) - 1

print(f"band-bottom mass m = {m:.2f} m_e")
print(f"nonparabolicity a = {a:.2f} 1/eV")
print(f"density n = {n:.1e} cm^-3")
print(f"background constant eps_inf = {eps_inf:.1f}")
print(f"mobility = {mobility:.0f} cm2/Vs")
print(f"temperature = {temp:.0f} K, kT = {kt:.5f} eV")
print(f"film thickness = {thick:.0f} nm")
print(f"hbar^2/(2 m_e) = {H2M:.6f} eV nm^2")
print(f"Fermi wavenumber kF = {kf:.4f} nm^-1")
print(f"hbar^2 kF^2/(2m) = {gf:.4f} eV")
print(f"mass factor 1+2aE_F = {s:.4f}")
print(f"Fermi energy E_F = {ef:.4f} eV")
print(f"optical mass, formula = {mopt:.5f} m_e")
print(f"optical mass, current = {current_mass(kf,m,m,a):.5f} m_e")
print(f"longitudinal curvature mass = {m_long:.4f} m_e")
print(f"surface-curvature average = {m_surface:.4f} m_e")
for nn in (1e20, 2e20, 5e20, 1e21):
    print(f"n = {nn:.0e} cm^-3: m_opt = "
          f"{optical_mass(fermi_k(nn), m, a):.4f} m_e")
print(f"recovered from two densities: m = {m_rec:.4f} m_e")
print(f"recovered from two densities: a = {a_rec:.4f} 1/eV")
print(f"unscreened plasma energy = {ep:.4f} eV")
print(f"undamped plasma edge = {edge:.4f} eV = {HC/edge:.0f} nm")
print(f"edge using m = {edge_bottom:.4f} eV = {HC/edge_bottom:.0f} nm")
print(f"relaxation time = {tau*1e15:.3f} fs")
print(f"damping hbar/tau = {damp:.4f} eV")
print(f"damped edge = {edge_damped:.4f} eV = {HC/edge_damped:.0f} nm")
print(f"damping shift of edge = {100*(edge_damped/edge-1):.3f} %")
print(f"thermal mass change, quadrature = {100*thermal:.4f} %")
print(f"thermal mass change, formula = {100*thermal_formula:.4f} %")
print(f"cubic band coefficient b = {b:.4f} 1/eV^2")
print(f"cubic-term mass change = {100*(m_cubic/mopt-1):.2f} %")
print(f"z-to-perpendicular mass ratio = {ratio:.2f}")
print(f"anisotropy shift of z edge = {100*aniso_edge:.2f} %")
print(f"interband oscillator energy = {osc:.1f} eV")
print(f"background-dispersion shift = {100*(edge_disp/edge-1):.3f} %")
print(f"strong-field amplitude = {field:.1f} MV/cm")
print(f"peak shift / kF = {q_field/kf:.4f}")
print(f"displacement-only current change = {100*field_loss:.4f} %")
print(f"Fermi velocity = {v_f:.3e} m/s")
print(f"mean free path = {mfp:.2f} nm")
print(f"mean free path / thickness = {mfp/thick:.4f}")
print(f"kF times mean free path = {kf*mfp:.2f}")
print(f"density parameter r_s (eps_inf) = {rs:.3f}")
print(f"static constant = {eps_static:.1f}, phonon = {phonon:.3f} eV")
print(f"polaron coupling alpha = {alpha:.3f}")
print(f"estimated low-frequency polaron mass rise = {100*polaron_rise:.1f} %")
print("done: every assertion held")
```

It prints:

```
band-bottom mass m = 0.20 m_e
nonparabolicity a = 0.40 1/eV
density n = 5.0e+20 cm^-3
background constant eps_inf = 4.0
mobility = 40 cm2/Vs
temperature = 300 K, kT = 0.02585 eV
film thickness = 200 nm
hbar^2/(2 m_e) = 0.038100 eV nm^2
Fermi wavenumber kF = 2.4554 nm^-1
hbar^2 kF^2/(2m) = 1.1486 eV
mass factor 1+2aE_F = 1.6845
Fermi energy E_F = 0.8557 eV
optical mass, formula = 0.33691 m_e
optical mass, current = 0.33691 m_e
longitudinal curvature mass = 0.9560 m_e
surface-curvature average = 0.4297 m_e
n = 1e+20 cm^-3: m_opt = 0.2552 m_e
n = 2e+20 cm^-3: m_opt = 0.2827 m_e
n = 5e+20 cm^-3: m_opt = 0.3369 m_e
n = 1e+21 cm^-3: m_opt = 0.3958 m_e
recovered from two densities: m = 0.2000 m_e
recovered from two densities: a = 0.4000 1/eV
unscreened plasma energy = 1.4305 eV
undamped plasma edge = 0.7152 eV = 1733 nm
edge using m = 0.9283 eV = 1336 nm
relaxation time = 7.662 fs
damping hbar/tau = 0.0859 eV
damped edge = 0.7101 eV = 1746 nm
damping shift of edge = -0.724 %
thermal mass change, quadrature = 0.1170 %
thermal mass change, formula = 0.1170 %
cubic band coefficient b = -0.0320 1/eV^2
cubic-term mass change = -3.71 %
z-to-perpendicular mass ratio = 1.10
anisotropy shift of z edge = -3.13 %
interband oscillator energy = 8.0 eV
background-dispersion shift = -0.299 %
strong-field amplitude = 1.0 MV/cm
peak shift / kF = 0.0569
displacement-only current change = -0.0642 %
Fermi velocity = 8.437e+05 m/s
mean free path = 6.46 nm
mean free path / thickness = 0.0323
kF times mean free path = 15.87
density parameter r_s (eps_inf) = 1.244
static constant = 9.0, phonon = 0.060 eV
polaron coupling alpha = 0.935
estimated low-frequency polaron mass rise = 18.5 %
done: every assertion held
```
